Dear colleague,

The model ferromagnet below, whose magnetization stiffens a gapless family of modes, has a first-order transition at $T=0$, a tricritical point above it, and two wings in a magnetic field.

**The model**

It has one uniform magnetization $m$ and one family of soft modes $\varphi_s$, with $s\ge 0$. All quantities are dimensionless, $v>0$, and $u$ is any real number. The modes take the values that minimize

$$f=rm^2+um^4-hm+\int_0^\infty\! ds\left[(s+a)\varphi_s^2-2\sqrt v\,m^2\varphi_s+\frac{v m^4}{s+1}\right],\quad a=m^2+T^2 .$$

Both $m$ and $T$ thus stiffen the modes, and the last term makes the integral converge. The minimum is at $\varphi_s=\sqrt v\,m^2/(s+a)$, where the first two terms in the bracket give $-vm^4/(s+a)$. Since $\int_0^\infty ds\,[1/(s+1)-1/(s+a)]=\ln a$,

$$f=rm^2+vm^4\ln(m^2+T^2)+um^4-hm .$$

**Zero field**

Put $x=m^2$. For $m\neq0$,

$$\frac{f}{m^2}=r+x\,[u+v\ln(x+T^2)] .$$

The slope in $x$ is $u+v\ln(x+T^2)+vx/(x+T^2)$, which does not decrease with $x$. At $x=0$ and $T>0$ it equals $u+2v\ln T$, which vanishes at

$$T_{tc}=e^{-u/2v}.$$

For $T\ge T_{tc}$ the order sets in continuously at $r=0$. For $T<T_{tc}$ the expression dips below $r$ before it rises, so $m$ jumps at a positive $r$. At $T=0$ the bottom of the dip satisfies $u+v\ln x+v=0$, and there $f=0$. Hence

$$m_1^2=e^{-1-u/v},\qquad r_1=vm_1^2 .$$

**The wings**

Let $w=m^4[u+v\ln(m^2+T^2)]$. Then $f''=2r+w''$ with

$$w''=12m^2[u+v\ln(m^2+T^2)]+\frac{vm^4(14m^2+18T^2)}{(m^2+T^2)^2}.$$

For $T\ge T_{tc}$ and $r>0$ this makes $f$ convex, and no field produces a jump. For $T<T_{tc}$, $w''$ has a negative minimum. As $r$ grows past the zero-field transition, the jump moves to fields $\pm h$ and ends where $f$ becomes convex, at $f'=f''=f'''=0$. A negative $w''$ requires $m^2<T_{tc}^2-T^2$, so $m$, and with it $r$ and $h$, goes to zero at the tip as $T\to T_{tc}$: the wings join at the tricritical point.

At $T=0$ and $m>0$,

$$f'''=m\,(48v\ln m+52v+24u).$$

Setting this to zero, then $f''=0$ and $f'=0$, gives

$$m_c=e^{-u/2v-13/12},\qquad r_c=6vm_c^2,\qquad h_c=\tfrac{16}{3}vm_c^3 .$$

The fourth derivative there is $48v>0$, so the end point is stable. The other wing has $-m_c$ and $-h_c$.

**Numbers**

With your MnSi cell at 1.46 GPa in mind, I place the zero-temperature, zero-field transition of the model at that pressure. Everything else is assumed: $u=$ 1, $v=$ 0.5, a temperature unit of 80 K, a field unit of 1000 T, and at $T=0$ a linear rise of $r$ with pressure, by 1 per 10 GPa. The results are the model's, not those of MnSi.

| Quantity | Dimensionless | Laboratory scale |
|---|---|---|
| $T_{tc}$ | 0.368 | 29.4 K |
| $m_1$ | 0.223 | – |
| $r_1$ | 0.0249 | 1.46 GPa |
| $m_c$ | 0.125 | – |
| $r_c$ | 0.0465 | 1.68 GPa |
| $h_c$ | 0.00515 | 5.15 T |

At $T=0$ the wing tips therefore lie 0.216 GPa above the zero-field transition.

**Comparison with the general statement**

Belitz, Kirkpatrick and Vojta's statement concerns a clean three-dimensional metallic ferromagnet: soft particle-hole excitations add $vm^4\ln(m^2+T^2)$ with $v>0$ to the Landau free energy, and the transition at $T=0$ is then first order. The model has this same free energy, so its results agree with the statement for every real $u$. Eliminating $u$ and $v$ leaves four pure numbers:

- $m_1/T_{tc}=e^{-1/2}=$ 0.607
- $m_c/m_1=e^{-7/12}=$ 0.558
- $r_c/r_1=6e^{-7/6}=$ 1.87
- $h_c/(r_1m_1)=\tfrac{16}{3}e^{-7/4}=$ 0.927

The model also shows how large a gap in the modes removes the first-order transition. Give each of them an extra stiffness $\Delta>0$, so that $a=m^2+T^2+\Delta$. Then $T^2$ is replaced by $T^2+\Delta$ throughout, and

$$T_{tc}^2=e^{-u/v}-\Delta .$$

Once $\Delta$ reaches $e^{-u/v}$, here 0.135, the zero-field transition is continuous at every $T>0$, and also at $T=0$.

With best regards,

Your theorist colleague